# Screening modes and the onset of charge oscillations in Bazant-Storey-Kornyshev theory: test program

```python
# Result under test: linear Bazant-Storey-Kornyshev screening has modes
# exp(-k x) with k = [sqrt(1+2d) +- sqrt(1-2d)]/(2d), where x is measured in
# Debye lengths and d = correlation length / Debye length.
# Charge oscillations exist exactly for d > 1/2.
# u = potential / temperature, s = reduced electrode charge,
# filling = bulk fraction of occupied lattice sites.
# wall = 2: u''(0) = 0 (free wall slope); wall = 3: u'''(0) = 0.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_bvp, quad
from scipy.optimize import minimize
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

BOHR_NM = sc.physical_constants['Bohr radius'][0] * 1e9
HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]


def debye_nm(eps, density_nm3, kelvin):
    temp = sc.k * kelvin / sc.e / HARTREE_EV
    density = density_nm3 * BOHR_NM**3
    return np.sqrt(eps * temp / (8 * np.pi * density)) * BOHR_NM


def modes(d):
    p, m = np.sqrt(1 + 2 * d + 0j), np.sqrt(1 - 2 * d + 0j)
    return (p - m) / (2 * d), (p + m) / (2 * d)


def mode_profile(x, d, s, wall):
    k1, k2 = modes(d)
    amp = s / (k2**wall / k1 - k1**wall / k2)
    return (amp * (k2**wall * np.exp(-k1 * x)
                   - k1**wall * np.exp(-k2 * x))).real


def characteristic_roots(d, quartic=0.0):
    # k^2 from k^2 (1 - d^2 k^2 + quartic d^4 k^4) = 1
    return np.roots([quartic * d**4, -d**2, 1.0, -1.0]).astype(complex)


def onset(quartic=0.0):
    low, high = 0.3, 0.8
    for _ in range(50):
        mid = 0.5 * (low + high)
        if np.max(np.abs(characteristic_roots(mid, quartic).imag)) > 1e-5:
            high = mid
        else:
            low = mid
    return 0.5 * (low + high)


def zeros_of(x, u):
    i = np.where(u[:-1] * u[1:] < 0)[0]
    return x[i] - u[i] * (x[i + 1] - x[i]) / (u[i + 1] - u[i])


# --- closed-form modes against roots of the characteristic polynomial
for d in (0.2, 0.45, 0.5, 0.6, 1.0, 10.0):
    squares = np.array(modes(d))**2
    for root in characteristic_roots(d):
        assert np.min(np.abs(squares - root)) < 1e-6
onset_ratio = onset()
assert abs(onset_ratio - 0.5) < 1e-6


# --- direct minimization of the discretized screening functional
def minimized_profile(d, s, length=25.0, h=0.02):
    n = int(round(length / h)) + 1
    first = diags([-1.0, 1.0], [0, 1], shape=(n - 1, n)) / h
    second = diags([1.0, -2.0, 1.0], [0, 1, 2], shape=(n - 2, n)) / h**2
    weight = np.full(n, h)
    weight[[0, -1]] = h / 2
    stiff = h * (first.T @ first) + d**2 * h * (second.T @ second)
    load = np.zeros(n)
    load[0] = s
    return np.arange(n) * h, spsolve((stiff + diags(weight)).tocsc(), load)


sign_changes = {}
for d in (0.3, 0.45, 0.6, 0.8):
    x, u = minimized_profile(d, 1.0)
    assert np.max(np.abs(u - mode_profile(x, d, 1.0, 2))) < 2e-3 * u[0]
    assert abs(u[0] - np.sqrt(1 + 2 * d) / (1 + d)) < 2e-3
    near = x < 12
    found = zeros_of(x[near], u[near])
    sign_changes[d] = len(found)
    if d < 0.5:
        assert len(found) == 0
    else:
        a, b = np.sqrt(2 * d + 1) / (2 * d), np.sqrt(2 * d - 1) / (2 * d)
        assert len(found) >= 1
        assert abs(found[0] * b / (np.pi - 2 * np.arctan2(b, a)) - 1) < 0.01

# --- the other wall condition also keeps one sign up to the onset
xs = np.linspace(0, 15, 3001)
for d in (0.2, 0.35, 0.49):
    assert np.all(mode_profile(xs, d, 1.0, 3) > 0)


# --- lattice-gas charge from direct free-energy minimization
def lattice_charge(u, filling):
    return np.sinh(u) / (1 + 2 * filling * np.sinh(u / 2)**2)


def minimized_charge(u, filling):
    chem = -np.log(2 / filling - 2)

    def energy(y):
        empty = 2 / filling - y[0] - y[1]
        if min(y[0], y[1], empty) <= 0:
            return 1e9
        return (y[0] * np.log(y[0]) + y[1] * np.log(y[1])
                + empty * np.log(empty) + u * (y[0] - y[1])
                - chem * (y[0] + y[1]))
    best = minimize(energy, [0.9, 0.9], method='Nelder-Mead',
                    options=dict(xatol=1e-10, fatol=1e-15, maxiter=2000))
    return -(best.x[0] - best.x[1]) / 2


for fill in (0.2, 0.864):
    assert abs(minimized_charge(1.0, fill) - lattice_charge(1.0, fill)) < 1e-5
    assert abs(minimized_charge(0.01, fill) / 0.01 - 1) < 1e-3


# --- boundary-value solutions of u'' - d^2 u'''' = charge(u)
def wall_solution(d, s, charge, wall):
    mesh = np.linspace(0, 100, 401)
    guess = np.zeros((4, mesh.size))

    def slope(x, y):
        return np.vstack([y[1], y[2], y[3], (y[2] - charge(y[0])) / d**2])
    for part in (0.3, 0.6, 1.0):
        def ends(ya, yb):
            return np.array([ya[wall], ya[1] - d**2 * ya[3] + part * s,
                             yb[0], yb[1]])
        sol = solve_bvp(slope, ends, mesh, guess, tol=1e-7, max_nodes=20000)
        assert sol.success
        mesh, guess = sol.x, sol.y
    return sol.sol


# --- worked example: rough regime of room-temperature ionic liquids
eps, density, kelvin = 10.0, 2.0, 300.0
corr_nm, diameter_nm, sigma = 0.6, 0.6, 5.0
kT = sc.k * kelvin / sc.e
lam = debye_nm(eps, density, kelvin)
lam_si = np.sqrt(eps * sc.epsilon_0 * sc.k * kelvin
                 / (2 * density * 1e27 * sc.e**2)) * 1e9
assert abs(lam / lam_si - 1) < 1e-6
d = corr_nm / lam
filling = 2 * density * diameter_nm**3
assert filling < 1
sigma_au = sigma * 1e-2 / sc.e * (BOHR_NM * 1e-9)**2
s = 4 * np.pi * sigma_au * (lam / BOHR_NM) / (eps * kT / HARTREE_EV)
a, b = np.sqrt(2 * d + 1) / (2 * d), np.sqrt(2 * d - 1) / (2 * d)
theta = np.arctan2(b, a)
half = np.pi / b

grid = np.linspace(0, 50, 10001)
result = {}
for wall in (2, 3):
    sol = wall_solution(d, s, lambda u: u, wall)
    u = sol(grid)[0]
    factor = np.sqrt(1 + 2 * d) / (1 + d)
    if wall == 3:
        factor = 1 / factor
    assert abs(u[0] / (s * factor) - 1) < 1e-4
    zero = zeros_of(grid, u)
    first = (np.pi - wall * theta) / b
    assert abs(zero[0] / first - 1) < 1e-3
    assert abs((zero[1] - zero[0]) / half - 1) < 1e-3
    layer = quad(lambda x: sol(x)[0], 0, zero[0], limit=200)[0] / s
    formula = 1 + np.exp(-a * first) * np.sin(theta) / np.sin((wall + 1) * theta)
    assert abs(layer / formula - 1) < 1e-3
    ratio = sol(10 + half)[0] / sol(10.0)[0]
    assert abs(ratio / -np.exp(-np.pi * a / b) - 1) < 1e-2
    result[wall] = (u[0], zero[0] * lam, layer, -sol(0.0)[1])
assert abs(result[2][3] * (1 + d) / s - 1) < 1e-3

nonlinear = {}
for charge_value in (5.0, 20.0):
    sol = wall_solution(d, s * charge_value / sigma,
                        lambda u: lattice_charge(u, filling), 2)
    u = sol(grid)[0]
    zero = zeros_of(grid, u)
    assert abs((zero[2] - zero[1]) / half - 1) < 0.01
    linear_u0 = result[2][0] * charge_value / sigma
    nonlinear[charge_value] = (linear_u0, u[0], (zero[2] - zero[1]) * lam)

expansion = np.max(np.abs(characteristic_roots(d))) * d**2
assert abs(expansion / d - 1) < 1e-8
quartic = 0.1
extended = np.sqrt(characteristic_roots(d, quartic))
slow = extended[np.argmin(extended.real)]
lam_hot = debye_nm(eps, density, 400.0)
k_hot = modes(corr_nm / lam_hot)[0]
molar = sc.N_A * 1e3 * 1e-27
lam_water = debye_nm(78.0, molar, kelvin)

print(f"Onset l/lambda by bisection: {onset_ratio:.6f}")
for dd in (0.25, 0.45, 0.5, 0.6, 1.0):
    k1, k2 = modes(dd)
    print(f"l/lambda={dd:.2f}: k-={k1.real:.4f}{k1.imag:+.4f}i, "
          f"k+={k2.real:.4f}{k2.imag:+.4f}i (1/lambda)")
for dd in (0.55, 0.6, 1.0):
    shrink = np.exp(-np.pi * np.sqrt((2 * dd + 1) / (2 * dd - 1)))
    print(f"Half-wave amplitude ratio, l/lambda={dd:.2f}: {shrink:.2e}")
for dd, count in sign_changes.items():
    print(f"Sign changes within 12 lambda, l/lambda={dd:.2f}: {count}")
print(f"Input: density of each ion {density:.1f} nm^-3, permittivity {eps:.0f}")
print(f"Input: temperature {kelvin:.0f} K, kT = {kT:.5f} eV")
print(f"Input: l = {corr_nm:.2f} nm, ion diameter = {diameter_nm:.2f} nm")
print(f"Input: electrode charge {sigma:.1f} uC/cm2")
print(f"Bulk lattice filling: {filling:.3f}")
print(f"Debye length: {lam:.4f} nm; onset l: {lam / 2:.4f} nm")
print(f"l/lambda: {d:.3f}; reduced charge s: {s:.4f}")
print(f"Mode a = {a:.4f}, b = {b:.4f} (1/lambda)")
print(f"Decay length: {lam / a:.4f} nm = {10 * lam / a:.3f} angstrom")
print(f"Period: {2 * half * lam:.4f} nm = {20 * half * lam:.2f} angstrom")
print(f"Half-wave amplitude ratio: {np.exp(-np.pi * a / b):.4f}")
for wall, name in ((2, "u''(0)=0"), (3, "u'''(0)=0")):
    u0, x0, layer, field = result[wall]
    print(f"Wall {name}: linear potential {u0 * kT:.4f} V = {u0:.3f} kT/e")
    print(f"Wall {name}: first charge zero at {x0:.4f} nm")
    print(f"Wall {name}: first layer / electrode charge = {layer:.3f}")
    print(f"Wall {name}: wall field {field * kT / lam * 10:.3f} MV/cm")
for value, (lin, full, spacing) in nonlinear.items():
    print(f"{value:.0f} uC/cm2, u''(0)=0: linear {lin * kT:.4f} V, "
          f"nonlinear {full * kT:.4f} V")
    print(f"{value:.0f} uC/cm2: nonlinear tail zero spacing {spacing:.4f} nm")
print(f"Linear zero spacing: {half * lam:.4f} nm")
print(f"Gradient-expansion measure |k|^2 l^2: {expansion:.3f}")
print(f"Next gradient coefficient tried: {quartic:.2f}")
print(f"With it: onset l/lambda = {onset(quartic):.4f}")
print(f"With it: decay length {lam / slow.real:.4f} nm, "
      f"period {2 * np.pi * lam / abs(slow.imag):.4f} nm")
print(f"Decay length / ion diameter: {lam / a / diameter_nm:.3f}")
print(f"At 400 K, other inputs fixed: decay length {lam_hot / k_hot.real:.4f} nm")
print(f"Water, permittivity 78, 1 M 1:1 salt: lambda {lam_water:.4f} nm")
print(f"Same water case: onset l = {lam_water / 2:.4f} nm")
print("PASS")
```

Output:

```
Onset l/lambda by bisection: 0.500000
l/lambda=0.25: k-=1.0353+0.0000i, k+=3.8637+0.0000i (1/lambda)
l/lambda=0.45: k-=1.1802+0.0000i, k+=1.8829+0.0000i (1/lambda)
l/lambda=0.50: k-=1.4142+0.0000i, k+=1.4142+0.0000i (1/lambda)
l/lambda=0.60: k-=1.2360-0.3727i, k+=1.2360+0.3727i (1/lambda)
l/lambda=1.00: k-=0.8660-0.5000i, k+=0.8660+0.5000i (1/lambda)
Half-wave amplitude ratio, l/lambda=0.55: 5.59e-07
Half-wave amplitude ratio, l/lambda=0.60: 2.98e-05
Half-wave amplitude ratio, l/lambda=1.00: 4.33e-03
Sign changes within 12 lambda, l/lambda=0.30: 0
Sign changes within 12 lambda, l/lambda=0.45: 0
Sign changes within 12 lambda, l/lambda=0.60: 1
Sign changes within 12 lambda, l/lambda=0.80: 2
Input: density of each ion 2.0 nm^-3, permittivity 10
Input: temperature 300 K, kT = 0.02585 eV
Input: l = 0.60 nm, ion diameter = 0.60 nm
Input: electrode charge 5.0 uC/cm2
Bulk lattice filling: 0.864
Debye length: 0.0598 nm; onset l: 0.0299 nm
l/lambda: 10.040; reduced charge s: 1.3055
Mode a = 0.2287, b = 0.2175 (1/lambda)
Decay length: 0.2614 nm = 2.614 angstrom
Period: 1.7262 nm = 17.26 angstrom
Half-wave amplitude ratio: 0.0368
Wall u''(0)=0: linear potential 0.0140 V = 0.543 kT/e
Wall u''(0)=0: first charge zero at 0.4452 nm
Wall u''(0)=0: first layer / electrode charge = 1.166
Wall u''(0)=0: wall field 0.512 MV/cm
Wall u'''(0)=0: linear potential 0.0811 V = 3.139 kT/e
Wall u'''(0)=0: first charge zero at 0.2363 nm
Wall u'''(0)=0: first layer / electrode charge = 3.805
Wall u'''(0)=0: wall field 5.647 MV/cm
5 uC/cm2, u''(0)=0: linear 0.0140 V, nonlinear 0.0145 V
5 uC/cm2: nonlinear tail zero spacing 0.8631 nm
20 uC/cm2, u''(0)=0: linear 0.0561 V, nonlinear 0.1007 V
20 uC/cm2: nonlinear tail zero spacing 0.8631 nm
Linear zero spacing: 0.8631 nm
Gradient-expansion measure |k|^2 l^2: 10.040
Next gradient coefficient tried: 0.10
With it: onset l/lambda = 0.5140
With it: decay length 0.3386 nm, period 1.6425 nm
Decay length / ion diameter: 0.436
At 400 K, other inputs fixed: decay length 0.2798 nm
Water, permittivity 78, 1 M 1:1 salt: lambda 0.3042 nm
Same water case: onset l = 0.1521 nm
PASS
```
